# Elliott Spin Relaxation and the Squared g Shift: a program that tests the result

```python
"""Elliott spin relaxation in an s-like conduction band mixed with p-like bands.

Result under test (atomic units):
    1/T1 = K (dg)^2 / tau,   K = (F/3) [ (k^2/2) (1/G + 1/G') ]^2,   G' = G + D
G   : band gap                     D  : spin-orbit splitting of the p bands
P   : interband momentum element   k  : electron wave vector
dg  : shift of the g factor from 2
tau : momentum relaxation time
T1  : decay time of the total spin
F   : angular factor, integral of W sin^2 over integral of W (1 - cos)
The rate is computed independently as the slowest spin eigenvalue of the
collision matrix built from eight-band spinors; dg from Landau levels.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh, polar
from scipy.optimize import brentq
from scipy.special import expit

HARTREE = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius") * 1e10            # angstrom
TIME = const.value("atomic unit of time") * 1e12    # ps
KB = const.value("Boltzmann constant in eV/K")

I2 = np.eye(2)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
PAULI4 = np.concatenate([I2[None].astype(complex), PAULI])
EPS = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    EPS[a, b, c], EPS[a, c, b] = 1.0, -1.0
ORB = -1j * EPS                                     # angular momentum, l = 1
LS = sum(np.kron(ORB[j], PAULI[j]) for j in range(3))


def coupling(k, P):
    """Momentum coupling between the s and p states."""
    h = np.zeros((8, 8), dtype=complex)
    h[2:, :2] = -1j * P * np.kron(np.reshape(k, (3, 1)), I2)
    h[:2, 2:] = h[2:, :2].conj().T
    return h


def band_edges(gap, so, strain=0.0):
    h = np.zeros((8, 8), dtype=complex)
    h[2:, 2:] = -(gap + so / 3) * np.eye(6) + so / 3 * LS
    h[2:, 2:] += strain * np.kron(ORB[2] @ ORB[2] - 2 / 3 * np.eye(3), I2)
    return h


def conduction(k, gap, so, P, strain=0.0):
    """Energy and spinor pair of the conduction band at k."""
    e, v = np.linalg.eigh(band_edges(gap, so, strain) + coupling(k, P))
    return e[-1] + np.dot(k, k) / 2, v[:, -2:]


def sphere(n):
    x, w = np.polynomial.legendre.leggauss(n)
    phi = 2 * np.pi * (np.arange(2 * n) + 0.5) / (2 * n)
    z, f = [q.ravel() for q in np.meshgrid(x, phi, indexing="ij")]
    s = np.sqrt(1 - z**2)
    return np.c_[s * np.cos(f), s * np.sin(f), z], np.repeat(w, 2 * n) / (4 * n)


def collision_matrix(spinors, dirs, w, shape, cell):
    """Relaxation matrix for spin density matrices, in units of 1/tau.

    Here 1/tau is the average of W (1 - cos) without the spinor overlaps, so
    it is the momentum relaxation rate only to leading order in k.
    """
    cosine = np.clip(dirs @ dirs.T, -1, 1)
    W = shape(cosine)
    W = W / (w @ (W * (1 - cosine)) @ w)
    M = np.einsum("kai,ab,lbj->klij", spinors.conj(), cell, spinors,
                  optimize=True)
    gain = 0.5 * np.einsum("aij,kljm,bmn,klin->klab", PAULI4, M, PAULI4,
                           M.conj(), optimize=True).real
    out = np.einsum("l,kl,klij,klmj->kim", w, W, M, M.conj(), optimize=True)
    loss = 0.5 * np.einsum("aij,kjm,bmi->kab", PAULI4, out, PAULI4,
                           optimize=True).real
    root = np.sqrt(w)
    R = -gain * (W * np.outer(root, root))[:, :, None, None]
    n = len(w)
    R[np.arange(n), np.arange(n)] += loss
    return R.transpose(0, 2, 1, 3).reshape(4 * n, 4 * n)


def isotropic(cosine):
    return np.ones_like(cosine)


def spin_rates(k, gap, so, P, shape=isotropic, n=6, cell=None, strain=0.0):
    """Three slowest spin decay rates times tau, from eight-band spinors."""
    dirs, w = sphere(n)
    U = np.array([conduction(k * d, gap, so, P, strain)[1] for d in dirs])
    cell = np.eye(8) if cell is None else cell
    R = collision_matrix(U, dirs, w, shape, cell)
    e = eigh((R + R.T) / 2, eigvals_only=True, subset_by_index=[0, 3])
    assert abs(e[0]) < 1e-11                        # particle number is kept
    return e[1:]


def landau_g_shift(gap, so, P, B=1e-8, n=8):
    """g - 2 from the spin splitting of the lowest conduction Landau level."""
    low = np.diag(np.sqrt(np.arange(1, n)), 1)
    kx = np.sqrt(B / 2) * (low + low.T)
    ky = 1j * np.sqrt(B / 2) * (low - low.T)
    H = np.kron(np.eye(n), band_edges(gap, so)
                + B / 2 * np.kron(np.eye(4), PAULI[2]))
    H = H + np.kron(kx, coupling([1, 0, 0], P)) + np.kron(ky, coupling([0, 1, 0], P))
    H = H + np.kron(np.diag(B * (np.arange(n) + 0.5)), np.eye(8))
    e, v = np.linalg.eigh(H)
    up, down = [e[np.argmax(abs(v[i]))] for i in (0, 1)]
    return (up - down) / (B / 2) - 2


def mixing(gap, so, P):
    return P**2 / 3 * (1 / gap**2 - 1 / (gap + so)**2)


def g_formula(gap, so, P):
    return -4 * P**2 / 3 * (1 / gap - 1 / (gap + so))


def coefficient(k, gap, so, F):
    return F / 3 * (k**2 / 2 * (1 / gap + 1 / (gap + so)))**2


# Rough inputs in the regime of n-type direct-gap germanium-tin
gap_eV, so_eV, kane_eV = 0.50, 0.40, 24.0
density, mobility, temperature = 5e16, 5000.0, 20.0   # cm^-3, cm2/Vs, K
permittivity, L_offset_eV, L_mass = 16.0, 0.08, 0.55
hh_lh_eV = 0.03
gap, so = gap_eV / HARTREE, so_eV / HARTREE
P = np.sqrt(kane_eV / HARTREE / 2)
n_au = density * (BOHR * 1e-8)**3
kF = (3 * np.pi**2 * n_au)**(1 / 3)
mass = 1 / (1 + 2 * P**2 * (2 / gap + 1 / (gap + so)) / 3)
small = kF / 10
lam = mixing(gap, so, P)

# Effective mass from the eight-band energy
e_small = conduction(np.array([0, 0, small]), gap, so, P)[0]
assert abs(small**2 / 2 / e_small / mass - 1) < 0.01

# Spin part of the overlap of two Bloch spinors
pair, kvec = [], small * np.array([[1.0, 0.3, -0.4], [-0.2, 0.9, 0.5]])
for q in kvec:
    U = conduction(q, gap, so, P)[1]
    pair.append(U @ polar(U[:2], side="left")[0].conj().T)
overlap = pair[1].conj().T @ pair[0]
spin_part = np.array([np.trace(s @ overlap) / 2 for s in PAULI])
expected = -1j * lam * np.cross(kvec[1], kvec[0])
assert np.linalg.norm(spin_part - expected) < 0.01 * np.linalg.norm(expected)

# g shift from Landau levels
dg_num, dg = landau_g_shift(gap, so, P), g_formula(gap, so, P)
assert abs(dg_num / dg - 1) < 0.002

# Elliott law: collision eigenvalue over squared numerical g shift
F_iso = 2 / 3
r_small = spin_rates(small, gap, so, P)
K_small_num = r_small.mean() / dg_num**2
K_small = coefficient(small, gap, so, F_iso)
assert np.ptp(r_small) < 1e-3 * r_small.mean()
assert abs(K_small_num / K_small - 1) < 0.01

# Forward-peaked scattering by screened charges
screen2 = 4 * mass / (np.pi * permittivity * kF)      # (screening / kF)^2


def coulomb(cosine):
    return 1 / (2 * (1 - cosine) + screen2)**2


F_coul = (quad(lambda x: coulomb(x) * (1 - x**2), -1, 1)[0]
          / quad(lambda x: coulomb(x) * (1 - x), -1, 1)[0])
r_coul = spin_rates(small, gap, so, P, coulomb, n=12).mean()
assert abs(r_coul / (coefficient(small, gap, so, F_coul) * dg**2) - 1) < 0.01


# Scatterer acting differently on the p states, with its own spin-orbit part
def scatterer_factor(r, d):
    own = d / 3 * P**2 / 3 * (1 / gap**2 + 2 / (gap + so)**2)
    return ((r * lam + own) / lam)**2


cell = np.eye(8, dtype=complex)
cell[2:, 2:] = 0.5 * np.eye(6) + 0.2 / 3 * LS
r_cell = spin_rates(small, gap, so, P, cell=cell).mean()
assert abs(r_cell / r_small.mean() / scatterer_factor(0.5, 0.2) - 1) < 0.01

# Square law when only the spin-orbit strength changes
weak = [0.005 / HARTREE, 0.010 / HARTREE]
w_rate = [spin_rates(kF, gap, s, P).mean() for s in weak]
w_g = [abs(landau_g_shift(gap, s, P)) for s in weak]
slope = np.log(w_rate[1] / w_rate[0]) / np.log(w_g[1] / w_g[0])
assert abs(slope - 2) < 0.03

# Precession in a cubic spin splitting, with isotropic spin-keeping scattering
dirs, w = sphere(8)
plain = np.tile(np.eye(8)[:, :2].astype(complex), (len(w), 1, 1))
R = collision_matrix(plain, dirs, w, isotropic, np.eye(8))
x, y, z = dirs.T
turn = 0.02                                         # 2 gamma k^3 tau
omega = turn * np.c_[x * (y**2 - z**2), y * (z**2 - x**2), z * (x**2 - y**2)]
for i, om in enumerate(omega):
    R[4*i+1:4*i+4, 4*i+1:4*i+4] += np.einsum("ajb,j->ab", EPS, -om)
slow = np.sort(np.linalg.eigvals(R).real)[1:4]
assert np.allclose(slow, 8 / 105 * turn**2, rtol=0.01)

# Worked example
tau = mobility * 1e-4 * mass * const.m_e / const.e * 1e12 / TIME
K = coefficient(kF, gap, so, F_iso)
rate_tau = K * dg**2
T1 = tau / rate_tau
diffusion = (kF / mass)**2 * tau / 3
length = np.sqrt(diffusion * T1) * BOHR
EF = kF**2 / (2 * mass) * HARTREE
EF_full = conduction(np.array([0, 0, kF]), gap, so, P)[0] * HARTREE
full = spin_rates(kF, gap, so, P).mean()
strained = spin_rates(kF, gap, so, P, strain=1.5 * hh_lh_eV / HARTREE)
gamma = np.sqrt(rate_tau * 105 / 32) / (kF**3 * tau) * HARTREE * BOHR**3


def carriers(mu_eV, m, T):
    """Carrier density of a parabolic band, energies from its edge."""
    root = np.linspace(0, np.sqrt(max(mu_eV, 0) + 40 * KB * T), 4001)
    f = 2 * root**2 * expit((mu_eV - root**2) / (KB * T))
    return (2 * m / HARTREE)**1.5 / (2 * np.pi**2) * trapezoid(f, root)


def L_fraction(T):
    mu = brentq(lambda u: carriers(u, mass, T)
                + carriers(u - L_offset_eV, L_mass, T) - n_au, -0.5, 0.3)
    return carriers(mu - L_offset_eV, L_mass, T) / n_au


print("INPUTS (rough, regime of n-type direct-gap germanium-tin)")
print(f"gap {gap_eV:.2f} eV, spin-orbit splitting {so_eV:.2f} eV")
print(f"Kane energy 2P^2 {kane_eV:.1f} eV, permittivity {permittivity:.0f}")
print(f"density {density:.1e} cm^-3, mobility {mobility:.0f} cm2/Vs")
print(f"temperature {temperature:.0f} K")
print(f"L valley offset {L_offset_eV:.2f} eV, total L density mass {L_mass:.2f} m_e")
print("TESTS AT ONE TENTH OF THE FERMI WAVE VECTOR")
print(f"g shift: Landau levels {dg_num:.4f}, formula {dg:.4f}")
print(f"K: collision matrix {K_small_num:.4e}, formula {K_small:.4e}")
print(f"power of g shift for weak spin-orbit coupling (at kF): {slope:.3f}")
print("EXAMPLE, ISOTROPIC SCATTERING")
print(f"effective mass {mass:.4f} m_e")
print(f"Fermi wave vector {kF / BOHR:.5f} 1/angstrom")
print(f"free-electron energy k^2/2 at kF {kF**2 / 2 * HARTREE:.3e} eV")
print(f"Fermi energy {EF:.4f} eV (parabolic), {EF_full:.4f} eV (eight-band)")
print(f"mixing coefficient Lambda {lam * BOHR**2:.2f} angstrom^2")
print(f"mixing amplitude Lambda kF^2 {lam * kF**2:.5f}")
print(f"coefficient K at kF {K:.3e}")
print(f"tau/T1 {rate_tau:.3e}")
print(f"momentum time tau {tau * TIME:.4f} ps")
print(f"spin time T1 {T1 * TIME:.0f} ps = {T1 * TIME / 1000:.3f} ns")
print(f"diffusion constant {diffusion * (BOHR*1e-8)**2 / (TIME*1e-12):.1f} cm2/s")
print(f"spin diffusion length {length:.0f} angstrom = {length / 10:.0f} nm")
print("SCAN OF SPIN-ORBIT SPLITTING AT FIXED kF, EIGHT-BAND")
print("splitting (eV)   g shift   tau/T1   (tau/T1)/(g shift)^2")
for s in (0.01, 0.05, 0.10, 0.20, 0.40, 0.80):
    g_s = landau_g_shift(gap, s / HARTREE, P)
    r_s = spin_rates(kF, gap, s / HARTREE, P).mean()
    print(f"{s:.2f}   {g_s:.4f}   {r_s:.3e}   {r_s / g_s**2:.3e}")
print("SIZE OF NEGLECTED EFFECTS")
print(f"eight-band rate / perturbative rate at kF: {full / rate_tau:.3f}")
print(f"(P kF/gap)^2: {(P * kF / gap)**2:.4f}")
print(f"kF times mean free path: {kF**2 * tau / mass:.2f}")
print(f"thermal energy / Fermi energy: {KB * temperature / EF:.3f}")
print(f"L-valley electron fraction (parabolic bands) at {temperature:.0f} K: {L_fraction(temperature):.1e}")
print(f"L-valley electron fraction (parabolic bands) at 300 K: {L_fraction(300.0):.3f}")
print(f"strain splitting {hh_lh_eV:.2f} eV (heavy holes uppermost, mean p energy fixed), rates / unstrained rate: "
      f"{strained.min() / full:.3f} to {strained.max() / full:.3f}")
print(f"angular factor F: isotropic {F_iso:.4f}, screened charges {F_coul:.4f}")
print(f"T1 for screened charges at equal mobility: {T1*TIME*F_iso/F_coul:.0f} ps")
print(f"rate factor, p-state potential halved: {scatterer_factor(0.5, 0.0):.3f}")
print(f"rate factor, scatterer spin-orbit part 0.2: {scatterer_factor(1.0, 0.2):.3f}")
print(f"cubic splitting for precession to match the perturbative rate: {gamma:.0f} eV angstrom^3")
print("OK")
```

Printed output:

```
INPUTS (rough, regime of n-type direct-gap germanium-tin)
gap 0.50 eV, spin-orbit splitting 0.40 eV
Kane energy 2P^2 24.0 eV, permittivity 16
density 5.0e+16 cm^-3, mobility 5000 cm2/Vs
temperature 20 K
L valley offset 0.08 eV, total L density mass 0.55 m_e
TESTS AT ONE TENTH OF THE FERMI WAVE VECTOR
g shift: Landau levels -14.2218, formula -14.2222
K: collision matrix 5.2543e-11, formula 5.2681e-11
power of g shift for weak spin-orbit coupling (at kF): 1.989
EXAMPLE, ISOTROPIC SCATTERING
effective mass 0.0239 m_e
Fermi wave vector 0.01140 1/angstrom
free-electron energy k^2/2 at kF 4.949e-04 eV
Fermi energy 0.0207 eV (parabolic), 0.0200 eV (eight-band)
mixing coefficient Lambda 84.29 angstrom^2
mixing amplitude Lambda kF^2 0.01095
coefficient K at kF 5.268e-07
tau/T1 1.066e-04
momentum time tau 0.0679 ps
spin time T1 637 ps = 0.637 ns
diffusion constant 69.1 cm2/s
spin diffusion length 20979 angstrom = 2098 nm
SCAN OF SPIN-ORBIT SPLITTING AT FIXED kF, EIGHT-BAND
splitting (eV)   g shift   tau/T1   (tau/T1)/(g shift)^2
0.01   -0.6274   2.377e-07   6.038e-07
0.05   -2.9090   4.834e-06   5.713e-07
0.10   -5.3332   1.526e-05   5.366e-07
0.20   -9.1426   4.029e-05   4.820e-07
0.40   -14.2218   8.289e-05   4.098e-07
0.80   -19.6919   1.297e-04   3.344e-07
SIZE OF NEGLECTED EFFECTS
eight-band rate / perturbative rate at kF: 0.778
(P kF/gap)^2: 0.0475
kF times mean free path: 4.27
thermal energy / Fermi energy: 0.083
L-valley electron fraction (parabolic bands) at 20 K: 3.8e-15
L-valley electron fraction (parabolic bands) at 300 K: 0.838
strain splitting 0.03 eV (heavy holes uppermost, mean p energy fixed), rates / unstrained rate: 0.915 to 1.059
angular factor F: isotropic 0.6667, screened charges 1.2181
T1 for screened charges at equal mobility: 349 ps
rate factor, p-state potential halved: 0.250
rate factor, scatterer spin-orbit part 0.2: 1.336
cubic splitting for precession to match the perturbative rate: 123 eV angstrom^3
OK
```
